# Gauge dependence of intermediate-state shares in hydrogen's two-photon 1s–2s amplitude: a program that tests the result

```python
# Hydrogen 1s-2s two-photon amplitude, atomic units, infinite nuclear mass, z polarisation.
# x = E_nu - E_1s, D = E_2s - E_1s = 3/8, P = <2s|z|nu><nu|z|1s>, R_2s(0) > 0.
# L(w) = sum P/(x-w),  V(w) = sum <2s|pz|nu><nu|pz|1s>/(x-w),  M_L = L, M_V = -V/w^2.
# Under test: M_L = M_V at w = D/2; closed forms of P for np and continuum p states;
# shares of bound and continuum states; sum rules; tails; failure off resonance.
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy import constants as sc

D = 3/8
w0 = D/2
PREF = 2**12.5/3
rt2 = math.sqrt(2)

def P_bound(n):
    return PREF*np.exp(-2*n*(np.arctanh(1/n) + np.arctanh(2/n)))/(
        n**3*(1 - 1/n**2)**2*(1 - 4/n**2)**3)

def P_cont(k):
    return PREF*math.exp(-2*(math.atan(k) + math.atan(2*k))/k)/(
        (1 + k*k)**2*(1 + 4*k*k)**3*(-math.expm1(-2*math.pi/k)))

# ---- exact radial integrals with explicit eigenfunctions (polynomial times exponential)
r = sp.symbols('r', positive=True)
Q = sp.Rational
def lap(p, a):
    return sum(c*sp.factorial(m)/a**(m + 1) for (m,), c in sp.Poly(sp.expand(p), r).terms())
def residual(p, n, l):
    return sp.expand(-(sp.diff(p, r, 2) - 2*sp.diff(p, r)/n + p/n**2)/2
                     + Q(l*(l + 1), 2)*p/r**2 - p/r + p/(2*n**2))
R1, R2 = sp.Integer(2), 1 - r/2          # R2 carries an extra 1/sqrt(2)
dR1, dR2 = -R1, sp.diff(R2, r) - R2/2
assert residual(r*R1, 1, 0) == 0 and residual(sp.expand(r*R2), 2, 0) == 0
assert lap(r**2*R1**2, 2) == 1 and lap(r**2*R2**2, 1)/2 == 1
S0 = lap(r**4*R1*R2, Q(3, 2))/(3*sp.sqrt(2))
assert sp.simplify(S0 + 512*sp.sqrt(2)/729) == 0
Pex = {}
for n in range(2, 9):
    kap = Q(1, n)
    p = sp.expand(r**2*sp.assoc_laguerre(n - 2, 3, 2*r/n))
    assert residual(p, n, 1) == 0
    norm, lead, s = lap(p*p, 2*kap), p.coeff(r, 2), Q(7, 10)
    assert lead**2/norm == Q(4*(n*n - 1), 9*n**5)
    assert lap(p*r, s + kap)/lead == 6*(s - kap)**(n - 2)/(s + kap)**(n + 2)
    assert (lap(p*r**2, Q(1, 2) + kap) == 0) == (n > 2)
    Pz = lap(p*r**2*R1, 1 + kap)*lap(p*r**2*R2, Q(1, 2) + kap)/(3*norm*sp.sqrt(2))
    Pp = lap(p*r*dR1, 1 + kap)*lap(p*r*dR2, Q(1, 2) + kap)/(3*norm*sp.sqrt(2))
    x = Q(1, 2) - kap**2/2
    assert sp.simplify(Pp - x*(x - Q(3, 8))*Pz) == 0
    if n == 2:
        assert Pp == 0 and sp.simplify(Pz + 128*sp.sqrt(2)/81) == 0
    else:
        closed = 4096*sp.sqrt(2)*Q(n**7*(n - 1)**(n - 2)*(n - 2)**(n - 3),
                                   3*(n + 1)**(n + 2)*(n + 2)**(n + 3))
        assert sp.simplify(Pz - closed) == 0 and Pz > 0
        assert abs(P_bound(float(n))/float(Pz) - 1) < 1e-12
    Pex[n] = float(Pz)
S0, P2 = float(S0), Pex[2]

# ---- continuum: integrate the radial equation, normalise with the WKB invariant (2/pi)
def cont_ode(k, R):
    def f(t, y):
        e1, e2, u = math.exp(-t), math.exp(-t/2)/rt2, y[0]
        return [y[1], (2/t**2 - 2/t - k*k)*u, u*2*t*t*e1, u*t*t*(1 - t/2)*e2,
                -u*2*t*e1, u*t*(t/4 - 1)*e2]
    t0, a4 = 1e-3, (1 - k*k)/10
    y0 = [t0**2 - t0**3/2 + a4*t0**4, 2*t0 - 1.5*t0**2 + 4*a4*t0**3, 0, 0, 0, 0]
    y = solve_ivp(f, (t0, R), y0, method='DOP853', rtol=1e-11, atol=1e-16).y[:, -1]
    q = math.sqrt(k*k + 2/R - 2/R**2)
    dq = (-1/R**2 + 2/R**3)/q
    N2 = (2/math.pi)/(q*y[0]**2 + (y[1] + dq/(2*q)*y[0])**2/q)
    return N2, N2*y[2]*y[3]/3, N2*y[4]*y[5]/3
for k, R in ((0.3, 400), (1.0, 150), (2.5, 100)):   # tolerance: higher-order WKB terms
    N2, Pz, Pp = cont_ode(k, R)
    x = 0.5 + k*k/2
    assert abs(N2*9*(-math.expm1(-2*math.pi/k))/(4*(1 + k*k)) - 1) < 2e-5
    assert abs(Pz/P_cont(k) - 1) < 2e-5
    assert abs(Pp/(x*(x - D)*P_cont(k)) - 1) < 2e-5

# ---- spectral sums from the closed forms
NMAX = 20000
ns = np.arange(3, NMAX + 1, dtype=float)
xs, Ps = 0.5 - 0.5/ns**2, P_bound(ns)
P0 = PREF*math.exp(-6)
def cont(wt, K=0.0):
    g = lambda k: wt(0.5 + k*k/2)*P_cont(k)*k
    a = quad(g, K, K + 4, epsabs=0, epsrel=1e-11, limit=200)[0]
    b = quad(lambda t: g((K + 4)/t)*(K + 4)/t**2, 0, 1, epsabs=0, epsrel=1e-11, limit=200)[0]
    return a + b
def parts(wt):
    return np.array([wt(D)*P2, math.fsum(wt(xs)*Ps) + P0*wt(0.5)/(2*(NMAX + .5)**2), cont(wt)])
wL = lambda x: 1/(x - w0)
wV = lambda x: (1 - ((x - w0)/w0)**2)/(x - w0)
pL, pV = parts(wL), parts(wV)
pT, pS = parts(lambda x: x - w0), parts(lambda x: 1 + 0*x)
assert abs(pT.sum()) < 1e-10 and abs(pS.sum() - S0) < 1e-10

# ---- totals with no spectral sum: Sturmian series, finite-difference Green function
mp.mp.dps = 30
def sturm(w):
    kap, h = mp.sqrt(1 - 2*mp.mpf(w)), mp.mpf(1)/2
    L = V = mp.mpf(0)
    for j in range(25):
        c = (j + 1)*(j + 2)*(j + 3)
        a = lambda s: c*(s - kap)**j/(s + kap)**(j + 4)
        den = 3*mp.sqrt(2)*((j + 2)*kap - 1)*c/(2*kap)**4
        L += -2*mp.diff(a, 1)*(-mp.diff(a, h) - mp.diff(a, h, 2)/2)/den
        V += -2*a(1)*(-a(h) - mp.diff(a, h)/4)/den
    return float(L), float(V)
def fd_step(w, h):
    g = h*np.arange(1, int(round(50/h)))
    ab = np.full((3, g.size), -0.5/h**2)
    ab[1] = 1/h**2 + 1/g**2 - 1/g + 0.5 - w
    e1, e2 = np.exp(-g), np.exp(-g/2)/rt2
    uL = solve_banded((1, 1), ab, 2*g*g*e1)
    uV = solve_banded((1, 1), ab, -2*g*e1)
    return h/3*np.array([uL @ (g*g*(1 - g/2)*e2), uV @ (g*(g/4 - 1)*e2)])
def fd(w):
    return (4*fd_step(w, 0.01) - fd_step(w, 0.02))/3
M, Vs = sturm(w0)
Lf, Vf = fd(w0)
assert abs(M + Vs/w0**2) < 1e-12
assert abs(Lf/M - 1) < 1e-6 and abs(-Vf/w0**2/M - 1) < 1e-6
assert abs(pL.sum() - M) < 1e-9 and abs(pV.sum() - M) < 1e-9

# ---- off resonance and two colours (finite differences)
wo, w1, w2 = 0.15, 0.10, 0.275
Lo, Vo = fd(wo)
assert abs(Vo + wo**2*Lo - (2*wo - D)*(wo*Lo + S0/2)) < 1e-6 and abs(Vo + wo**2*Lo) > 0.05
(La, Va), (Lb, Vb) = fd(w1), fd(w2)
assert abs(Va + w1*w2*La - (w1 - D/2)*S0) < 1e-6 and abs(Va + w1*w2*La) > 0.05
assert abs(Va + Vb + w1*w2*(La + Lb)) < 1e-6

# ---- bracketing, error ordering, tails
cL = np.concatenate(([pL[0]], pL[0] + np.cumsum(wL(xs)*Ps)))
cV = np.concatenate(([pV[0]], pV[0] + np.cumsum(wV(xs)*Ps)))
assert np.all(cL < M) and np.all(cV > M) and np.all(M - cL < cV - M)
for K in (0.2, 0.5, 1.0, 2.0):
    assert 0 < cont(wL, K) < -cont(wV, K)
N = 200
span = 0.5/(N + .5)**2 - 0.5/(NMAX + .5)**2
assert abs((cL[-1] - cL[N - 2])/(3.2*P0*span) - 1) < 1e-3
assert abs((cL[-1] - cL[N - 2])*(-16/9)/(cV[-1] - cV[N - 2]) - 1) < 1e-3
assert abs(P_cont(1e-3)/P0 - 1) < 1e-4
C = 2**5.5/(3*math.pi)
kb = 1e5   # plane-wave value from the exact momentum wave functions of 1s and 2s
phi1 = 2*rt2/(math.pi*(1 + kb*kb)**2)
phi2 = 16*(4*kb*kb - 1)/(math.pi*(1 + 4*kb*kb)**3)
born = kb*(4*math.pi/3)*kb**2*phi1*phi2/(kb*kb/2)**2
assert abs(born/P_cont(kb) - 1) < 1e-4 and abs(born*kb**9/C - 1) < 1e-6
K = 300.0  # tolerance: relative correction of order pi/K
assert abs(cont(wL, K)/(2*C/(9*K**9)) - 1) < 0.015
assert abs(cont(wV, K)/(-C/(10*w0**2*K**5)) - 1) < 0.015
kL = brentq(lambda k: cont(wL, k) - 0.01*abs(M), 0.01, 20)
kV = brentq(lambda k: -cont(wV, k) - 0.01*abs(M), 0.01, 20)

# ---- output
pc = sc.physical_constants
print(f"omega = {w0:.4f} Eh, Delta = {D:.4f} Eh")
print(f"wavelength = {1e9*sc.h*sc.c/(w0*pc['Hartree energy'][0]):.2f} nm")
print(f"S0 = <2s|z^2|1s> = {S0:.6f} a0^2")
for n in (2, 3, 4):
    x = 0.5 - 0.5/n**2
    print(f"n={n}: x = {x:.6f} Eh, P = {Pex[n]:.6f} a0^2, v/l = {wV(x)/wL(x):.6f}")
    print(f"n={n}: l = {wL(x)*Pex[n]:.6f}, v = {wV(x)*Pex[n] + 0.0:.6f} a0^2/Eh")
print(f"threshold: v/l = {wV(.5)/wL(.5):.6f}, P(0) = {P0:.6f} a0^2/Eh")
print(f"|v/l| = 1 at x = {(1 + rt2)*w0:.6f} Eh")
print(f"M Sturmian: length {M:.9f}, velocity {-Vs/w0**2:.9f} a0^2/Eh")
print(f"M spectral: length {pL.sum():.9f}, velocity {pV.sum():.9f} a0^2/Eh")
print(f"M finite diff: length {Lf:.6f}, velocity {-Vf/w0**2:.6f} a0^2/Eh")
print(f"e^2 M = {M*pc['atomic unit of electric polarizability'][0]:.5e} C^2 m^2/J")
print("partial sums 2p..Np in a0^2/Eh (and fraction of M): length | velocity")
for n in (2, 3, 4, 5, 10, 20):
    a, b = cL[n - 2], cV[n - 2]
    print(f"N={n}: {a:.5f} ({a/M:.4f}) | {b + 0.0:.5f} ({abs(b/M):.4f})")
print("parts in a0^2/Eh (and % of M): length | velocity")
rows = (("2p", [0]), ("np n>=3", [1]), ("all bound", [0, 1]), ("continuum", [2]))
for name, i in rows:
    a, b = pL[i].sum(), pV[i].sum()
    print(f"{name}: {a:.6f} ({100*a/M:.2f}) | {b + 0.0:.6f} ({abs(100*b/M):.2f})")
print("sum-rule parts T in a0^2 Eh; shift -T/omega^2 in a0^2/Eh")
for name, i in rows:
    print(f"{name}: T = {pT[i].sum():.6f}, shift = {-pT[i].sum()/w0**2:.6f}")
print(f"continuum part of the T that cancels 2p = {100*pT[2]/-pT[0]:.2f} %")
print(f"N^2 x bound remainder: length {1.6*P0:.4f}, velocity {-1.6*P0*16/9:.4f} a0^2/Eh")
print(f"C = {C:.5f} (a.u., P -> C/k^9)")
print(f"tail coefficients: K^-9 length {2*C/9:.4f}, K^-5 velocity {-C/(10*w0**2):.4f} a.u.")
print(f"electron energy cut-off for 1%: length {kL**2/2:.4f} Eh, velocity {kV**2/2:.4f} Eh")
print(f"off resonance w = {wo} Eh: M_L = {Lo:.5f}, M_V = {-Vo/wo**2:.5f} a0^2/Eh")
print(f"two colours w1 = {w1}, w2 = {w2} Eh, amplitudes in a0^2/Eh")
print(f"w1 first: length {La:.5f}, velocity {-Va/(w1*w2):.5f}")
print(f"w2 first: length {Lb:.5f}, velocity {-Vb/(w1*w2):.5f}")
print(f"both orders: length {La + Lb:.5f}, velocity {-(Va + Vb)/(w1*w2):.5f}")
print("every check passed")
```

Running it gives:

```
omega = 0.1875 Eh, Delta = 0.3750 Eh
wavelength = 243.00 nm
S0 = <2s|z^2|1s> = -0.993247 a0^2
n=2: x = 0.375000 Eh, P = -2.234807 a0^2, v/l = 0.000000
n=2: l = -11.918969, v = 0.000000 a0^2/Eh
n=3: x = 0.444444 Eh, P = 0.527852 a0^2, v/l = -0.877915
n=3: l = 2.054344, v = -1.803540 a0^2/Eh
n=4: x = 0.468750 Eh, P = 0.130187 a0^2, v/l = -1.250000
n=4: l = 0.462887, v = -0.578609 a0^2/Eh
threshold: v/l = -1.777778, P(0) = 4.786155 a0^2/Eh
|v/l| = 1 at x = 0.452665 Eh
M Sturmian: length -7.853655422, velocity -7.853655422 a0^2/Eh
M spectral: length -7.853655422, velocity -7.853655422 a0^2/Eh
M finite diff: length -7.853655, velocity -7.853655 a0^2/Eh
e^2 M = -1.29489e-40 C^2 m^2/J
partial sums 2p..Np in a0^2/Eh (and fraction of M): length | velocity
N=2: -11.91897 (1.5176) | 0.00000 (0.0000)
N=3: -9.86462 (1.2561) | -1.80354 (0.2296)
N=4: -9.40174 (1.1971) | -2.38215 (0.3033)
N=5: -9.21766 (1.1737) | -2.64604 (0.3369)
N=10: -8.99400 (1.1452) | -3.00247 (0.3823)
N=20: -8.94001 (1.1383) | -3.09573 (0.3942)
parts in a0^2/Eh (and % of M): length | velocity
2p: -11.918969 (151.76) | 0.000000 (0.00)
np n>=3: 2.997383 (-38.17) | -3.128279 (39.83)
all bound: -8.921585 (113.60) | -3.128279 (39.83)
continuum: 1.067930 (-13.60) | -4.725377 (60.17)
sum-rule parts T in a0^2 Eh; shift -T/omega^2 in a0^2/Eh
2p: T = -0.419026, shift = 11.918969
np n>=3: T = 0.215355, shift = -6.125662
all bound: T = -0.203671, shift = 5.793307
continuum: T = 0.203671, shift = -5.793307
continuum part of the T that cancels 2p = 48.61 %
N^2 x bound remainder: length 7.6578, velocity -13.6140 a0^2/Eh
C = 4.80169 (a.u., P -> C/k^9)
tail coefficients: K^-9 length 1.0670, K^-5 velocity -13.6581 a.u.
electron energy cut-off for 1%: length 0.2777 Eh, velocity 2.3591 Eh
off resonance w = 0.15 Eh: M_L = -6.33084, M_V = -11.15167 a0^2/Eh
two colours w1 = 0.1, w2 = 0.275 Eh, amplitudes in a0^2/Eh
w1 first: length -4.99744, velocity -8.15777
w2 first: length -16.49753, velocity -13.33719
both orders: length -21.49496, velocity -21.49496
every check passed
```
